A Frequency-Independent Resistor-Inductor Ladder for Skin Effect in Round Wires

**What dimensions fix**

A straight round wire of radius a and resistivity ρ carries a current varying as exp(jωt). The metal is non-magnetic, with permeability μ0. Its internal impedance per length, Z, can depend on a, ρ, μ0 and ω alone. The dc resistance per length

R0 = ρ/(πa²)

has the dimension of Z, and

τ = μ0a²/ρ

is a time, the scale on which a magnetic field diffuses across the wire. The one independent dimensionless group is ωτ. Therefore

Z = R0 z(q),  q = jωτ.

A real current must produce a real voltage, so ω enters together with j, and the power series of z in q has real coefficients.

This already fixes how the elements of an equivalent circuit must scale. A resistor is a number times R0. An inductor is a number times

τR0 = (μ0a²/ρ)·ρ/(πa²) = μ0/π,

in which radius and resistivity have cancelled. It remains to find the numbers.

**The field in the wire**

The field E(r) is taken to be axial and independent of angle. Ohm's law is local, and displacement current and variation along the axis are neglected inside the metal. Let I(r) be the current inside radius r. Ampère's law gives the azimuthal field B = μ0I(r)/(2πr). The azimuthal part of Faraday's law is −dE/dr = −jωB. With Ohm's law for the current in a thin shell, the two equations are

dE/dr = jωμ0 I(r)/(2πr),
dI/dr = 2πrE/ρ.

Multiply the first by r and differentiate:

d/dr(r dE/dr) = (jωμ0/ρ) rE.

Insert E = E0 Σ e_k (r/a)^(2k) with e_0 = 1. Equating powers gives (2k)² e_k = q e_(k−1), so e_k = (q/4)^k/(k!)². Integrating 2πrE/ρ up to r = a brings a factor 1/(2k+2) into each term:

E(a) = E0 P,  P = Σ (q/4)^k/(k!)²,
I(a) = (E0/R0) Q,  Q = Σ (q/4)^k/[k!(k+1)!].

The internal impedance is the surface field divided by the total current. Magnetic flux outside the metal belongs to the external inductance, which is added in series. Thus

z = P/Q.

With x² = q, these series are modified Bessel functions, P = I0(x) and Q = (2/x)I1(x), so

Z = R0 (x/2) I0(x)/I1(x).

The root with positive real part is x = (1+j)a/δ, where δ = √(2ρ/(ωμ0)) is the skin depth. Direct numerical integration of the two field equations at 1, 10 and 50 GHz, for the wire treated below, agrees with this formula to a relative 4.4×10⁻¹².

**Three elements by hand**

Write out the first terms:

P = 1 + q/4 + q²/64 + q³/2304 + …
Q = 1 + q/8 + q²/192 + q³/9216 + …

The ratio of the constant terms is 1. Subtract it:

P − Q = q/8 + q²/96 + q³/3072 + … = qA,
A = 1/8 + q/96 + q²/3072 + …

Hence z = 1 + qA/Q = 1 + 1/[Q/(qA)]. The leading part of Q/(qA) is 1/(q/8) = 8/q. Remove it:

Q − 8A = q(1/8 − 1/12) + q²(1/192 − 1/384) + … = qB,
B = 1/24 + q/384 + …

so Q/(qA) = 8/q + B/A = 8/q + 1/(A/B). The constant part of A/B is (1/8)/(1/24) = 3. Stopping there gives

z_3 = 1 + 1/(8/q + 1/3).

Now read this as a circuit. The first 1 is a series resistor R0. The bracket is a sum of admittances, in units of 1/R0, and admittances add in parallel. The term 1/3 is a resistor 3R0. The term 8/q is an inductor of impedance qR0/8 = jωτR0/8, that is, L1 = μ0/(8π). The circuit is R0 in series with the parallel pair of L1 and 3R0.

To see what it achieves, expand:

z_3 = 1 + 3q/(24+q) = 1 + q/8 − q²/192 + q³/4608 − …

The first three terms are those of the exact z. Since q² = −(ωτ)², they say

R/R0 ≈ 1 + (ωτ)²/192,  internal inductance ≈ μ0/(8π).

At low frequency L1 short-circuits the 3R0 resistor. As frequency rises, its reactance pushes current into that resistor, and the loss grows. One inductor and two constant resistors thus give the onset of skin effect.

**The general algorithm**

For a ratio P/Q of power series with nonzero constant terms, repeat four operations:

1. Record c = P(0)/Q(0).
2. Form P − cQ, whose constant term vanishes.
3. Divide the result by q and call it A.
4. Replace the pair (P, Q) by (Q, A).

The recorded numbers are alternately constants and coefficients of 1/q. The procedure stops if the constant term of A vanishes, and a negative number would mean a negative circuit element. For the round wire neither happens: all the numbers can be found in closed form, and they are positive.

The series of the modified Bessel functions is I_n = Σ (x/2)^(2k+n)/[k!(k+n)!]. In I_(n−1) − I_(n+1) the coefficient of (x/2)^(2k+n−1) is

1/[k!(k+n−1)!] − 1/[(k−1)!(k+n)!] = [(k+n) − k]/[k!(k+n)!] = n/[k!(k+n)!],

with the second term absent for k = 0. This is the corresponding coefficient of (2n/x)I_n. Hence I_(n−1) − I_(n+1) = (2n/x)I_n. Dividing by I_n and setting r_n = I_(n−1)/I_n,

r_n = 2n/x + 1/r_(n+1).

Since z = (x/2)r_1, multiply the odd ratios by x/2 and the even ones by 2/x:

(x/2)r_n = n + 1/[(2/x)r_(n+1)]  for odd n,
(2/x)r_n = 4n/q + 1/[(x/2)r_(n+1)]  for even n.

The chain is therefore

z = 1 + 1/(8/q + 1/(3 + 1/(16/q + 1/(5 + …)))).

Its elements, for k = 1, 2, 3, …, are

series resistors R_k = (2k−1)R0,
shunt inductors L_k = μ0/(8πk).

All are positive, so every truncation is a passive circuit. Exact rational division of the series gave the same first sixteen numbers, beginning 1, 8, 3, 16, 5, 24, 7, 32.

Count elements in the order R1, L1, R2, L2, …, and keep m of them. For odd m the last resistor ends on the return conductor. For even m the last inductor does, and nothing follows it. The elements do not depend on frequency, but the number needed does.

**The exact truncation error**

Let b_n = 2n/x. The truncated fraction for r_1 is A_m/B_m, where A_m and B_m now denote numerator and denominator. Both obey y_m = b_m y_(m−1) + y_(m−2), with A_0 = 1, A_1 = b_1, B_0 = 0 and B_1 = 1. Keeping the true remainder r_(m+1) instead of dropping it gives

r_1 = (r_(m+1)A_m + A_(m−1))/(r_(m+1)B_m + B_(m−1)).

The combination A_mB_(m−1) − A_(m−1)B_m changes sign at each step and starts at −1, so it equals (−1)^m. Subtracting A_m/B_m,

r_1 − A_m/B_m = σ/[B_m D_m],  σ = (−1)^(m+1),
D_m = r_(m+1)B_m + B_(m−1).

Inserting the recurrence for B_m and then r_m = b_m + 1/r_(m+1) gives D_m = r_(m+1)D_(m−1). As D_1 = r_2,

D_m = r_2 r_3 … r_(m+1) = I1/I_(m+1).

For B_m, use the second Bessel solution K_n, which obeys K_(n+1) = K_(n−1) + (2n/x)K_n. The sequence (−1)^n I_n obeys the same rule, and so does B_(n−1). The combination that vanishes at n = 1 is K_nI1 + (−1)^n I_nK1. At n = 2 it equals 1/x by the standard Wronskian identity I1K2 + I2K1 = 1/x, while B_1 = 1. Hence

B_m = x[I1K_(m+1) + σK1I_(m+1)].

Multiply the error of r_1 by x/2 and define

u = K1I_(m+1)/[I1K_(m+1)].

The result, with every function taken at x, is

z − z_m = σu/[2I1K1(1+σu)].

In six cases with a/δ from 1 to 20 and m from 1 to 30, a high-precision subtraction agreed with this formula to better than a relative 10⁻¹⁵.

**Low and high frequency**

For small x, I_n ≈ (x/2)^n/n! and K_n ≈ ½(n−1)!(2/x)^n. Then 2I1K1 → 1 and

z − z_m ≈ σ(q/4)^m/[m!(m+1)!].

For m = 3 this is q³/9216. Added to the q³/4608 in z_3 it gives q³/3072, the exact coefficient. Each added element corrects one further power of q.

At fixed x with positive real part, the same forms of I_(m+1) and K_(m+1) hold for large m. The factorials then drive u to zero, and the ladder converges.

When a ≫ δ, the order n changes the functions slowly and may be treated as continuous. The recurrence for I_n becomes −2 dI_n/dn ≈ (2n/x)I_n, so I_n ∝ exp(−n²/(2x)). In the same way K_n ∝ exp(+n²/(2x)). Taking both ratios between orders 1 and m+1,

u ≈ exp{−[(m+1)² − 1]/x} = exp[−m(m+2)/x].

This holds for m of order √(a/δ). In the same limit I0K1 ≈ 1/(2x), so dividing the error by z = xI0/(2I1) gives

(z − z_m)/z ≈ 2σu/(1+σu).

The real part of 1/x is δ/(2a). For a small relative tolerance ε, set 2|u| = ε:

(m+1)² − 1 = 2(a/δ) ln(2/ε),
m ≈ −1 + √[1 + 2(a/δ) ln(2/ε)].

Because a/δ grows as √ω, the element count at fixed ε grows roughly as the fourth root of the highest frequency.

Far above its band a finite ladder fails in one of two ways. If it ends in a resistor, its inductors become open, and the N resistors add to

R0[1 + 3 + … + (2N−1)] = N²R0.

If it ends in an inductor, the resistors become negligible beside the reactances, and all N inductors act in parallel. Their inverse inductances add to (8π/μ0)(1 + 2 + … + N), so the impedance tends to jωμ0/[4πN(N+1)]. The true impedance does neither. From the large-x expansion I0/I1 ≈ 1 + 1/(2x),

z ≈ x/2 + 1/4,

which grows as √ω.

**A rhodium wire up to 50 GHz**

Take a rhodium wire of radius 10 µm, a size suited to a probe needle, with a rough room-temperature resistivity of 5 µΩ cm. Then

R0 = 5×10⁻⁸ Ω m/[π(10⁻⁵ m)²] = 159 Ω/m = 0.159 Ω/mm,

L1 = 50 pH/mm and τ = 2.51 ns. At 50 GHz the skin depth is 0.503 µm, so a/δ = 19.9. The Bessel formula gives a resistance of 1.622 Ω/mm and an internal reactance of 1.580 Ω/mm.

For ε = 1%, ln(2/ε) = ln 200 ≈ 5.30, and the estimate is

m ≈ −1 + √(1 + 2×19.87×5.30) ≈ 13.5.

The computed relative error of complex Z at 50 GHz is 1.33% for m = 13 and 0.63% for m = 14, so 14 elements are needed. At 1 and 10 GHz the estimates are 4.5 and 8.8, and the computed needs are 5 and 9. Too short a ladder is poor: with m = 7 the error at 50 GHz is still 39%.

I choose m = 15, which ends in a resistor and so has a bounded impedance at all frequencies. It has eight resistors, from 0.159 to 2.387 Ω/mm, and seven inductors, from 50 to 7.14 pH/mm. Its error at 50 GHz is 0.28%. The leading law predicts 2exp(−15×17/39.74) ≈ 0.33%, the right size though somewhat high. Over 400 frequencies from 10 MHz to 50 GHz the largest error occurs at the upper edge; at 10 GHz it is 4.5×10⁻⁷. At 500 GHz it has grown to 27%. At still higher frequencies the ladder impedance tends to its ceiling of 64R0 = 10.2 Ω/mm, while the true impedance keeps rising.

**The same ladder in time**

Constant elements allow the circuit to be used for transients. The product formula I1 = (x/2)Π(1 + q/j_n²), with j_n the positive zeros of J1, gives by logarithmic differentiation

xI1′/I1 = 1 + Σ 2q/(q + j_n²).

Since I1′ = I0 − I1/x, the left side is xI0/I1 − 1 = 2z − 1. Therefore

z = 1 + Σ q/(q + j_n²).

For a unit current step, replace jω by the Laplace variable s, divide by s and invert term by term:

v/R0 = 1 + Σ exp(−j_n²t/τ).

The field starts at the surface and diffuses inward, and the voltage falls to its dc value. The ladder replaces the infinite sum by seven decays. At 10 ps it gives 4.748 against the exact 4.736, which is 0.24% high. At 100 ps both give 1.71581, and the slowest decay time is 171.2 ps in both. At shorter times, which probe frequencies above the band, the agreement is worse: at 3 ps the ladder is about 3% low. At t = 0 it starts from 64, whereas the exact sum diverges.

**What the model leaves out**

Rhodium is used for electrical contacts and probe tips, and the resistivity taken here is that of fairly pure bulk metal; plated or alloyed metal can be well above it. The following sizes are for 50 GHz and rest on rough inputs. Warming by 60 K at 0.4% per kelvin raises |Z| by 11.5%; it multiplies every ladder resistor by 1.24 and leaves the inductors unchanged. Surface grooves of 0.1 µm rms height and 2 µm period, crossed by the current, lengthen its path by 4.8%. That figure assumes a skin depth much smaller than the grooves, which is poorly met here, so it is a size and not a correction; at this skin depth the resistance rises by less, about 3%. An equal return wire 100 µm away, centre to centre, breaks the axial symmetry and raises the resistance by 2.1% in the strong skin-effect limit. A mean free path l of 7 nm is 0.014 of the skin depth. For a surface that scatters carriers diffusely, the non-local correction is first order in this ratio: a relative change of Z of about (3/16)(1+j)l/δ, or 0.4% in magnitude, almost all of it in the reactance. For a specular surface, and for the resistance in either case, the change is second order and below 0.01%. Carrier relaxation, with a rough Fermi speed of 7×10⁵ m/s, shifts Z by 0.16%. The first three are well above the 0.28% truncation error, and for a diffusely scattering surface the non-local change of the reactance is comparable to it, so further elements would not make this model of a real needle more accurate.

The external inductance for the same return wire is 458 pH/mm per wire, a reactance of 144 Ω/mm. At 50 GHz the internal reactance is about 1% of that, so there the ladder matters mainly for the loss. At low frequency the internal inductance, 50 pH/mm, is about 11% of the external one and is not negligible. Each lumped section must also be short compared with the wavelength along the line. On-chip lines tens of nanometres across are a different case: they are far thinner than δ, and scattering at surfaces and grain boundaries, absent here, affects their resistance strongly.

The numerical output below lists all elements and errors.

Table of computed values

```
radius 10 um, resistivity 5.0 uohm cm (rough)
band edge 50 GHz, tolerance 1 %
R0 = 0.1592 ohm/mm, L1 = 50.00 pH/mm
diffusion time tau = 2.513 ns
field integration vs Bessel, largest rel. deviation 4.4e-12
series division: 1, 8, 3, 16, 5, 24, 7, 32
f GHz | delta um | a/delta | R ohm/mm | X ohm/mm | m needed | m law
    1 | 3.559 | 2.81 | 0.2655 | 0.2169 | 5 | 4.5
   10 | 1.125 | 8.89 | 0.7486 | 0.7052 | 9 | 8.8
   50 | 0.503 | 19.87 | 1.6217 | 1.5803 | 14 | 13.5
elements m | relative error of Z at band edge, %
  1 | 95.093
  3 | 81.708
  5 | 62.627
  7 | 39.309
  9 | 17.014
 11 | 5.266
 13 | 1.332
 14 | 0.626
 15 | 0.276
chosen m = 15: 8 resistors, 7 inductors
k | R_k ohm/mm | L_k pH/mm
1 | 0.1592 | 50.000
2 | 0.4775 | 25.000
3 | 0.7958 | 16.667
4 | 1.1141 | 12.500
5 | 1.4324 | 10.000
6 | 1.7507 | 8.333
7 | 2.0690 | 7.143
8 | 2.3873 | none (short)
ladder at band edge: R 1.6170, X 1.5761 ohm/mm
error in R -0.286 %, in X -0.266 %
rel. error of Z at 10 GHz 4.5e-07
rel. error of Z at 500 GHz 27.4 %
ladder ceiling 10.186 ohm/mm = 64 R0
step at 10 ps, v/R0: ladder 4.74767, exact 4.73628
step at 100 ps, v/R0: ladder 1.71581, exact 1.71581
slowest decay: ladder 171.18, exact 171.18 ps
Neglected effects at band edge (rough inputs):
return wire at 100 um: R up 2.06 %
grooves 0.1 um rms, period 2 um: path up 4.77 %
warming 60 K at 0.4 %/K: |Z| up 11.5 %
mean free path 7 nm: ratio to delta 0.0139
relaxation, speed 7e+05 m/s: w*t = 3.1e-03, Z shift 0.16 %
susceptibility 2e-04: Z shift 0.010 %
displacement/conduction current 1.4e-07
retardation: w*spacing/c = 0.105
external inductance 458.5 pH/mm per wire, reactance 144.0 ohm/mm
```
